# Density-of-states mass and conductivity mass of one ellipsoidal valley: a program that tests the result

```python
"""
Result under test, for one ellipsoidal valley E = (hbar^2/2) sum k_i^2/m_i:
  density-of-states mass  m_d = (m1 m2 m3)^(1/3)
  conductivity mass       m_c = 3 / (1/m1 + 1/m2 + 1/m3)
m_i: principal masses in electron masses; tau: relaxation time;
Nc: effective density of states; n: electron density; mu: mobility.
Dimensionless tests use hbar = electron mass = kT = 1.
The example is a rough model of a 10 nm ferroelectric hafnia film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import cg
from scipy.spatial.transform import Rotation
from scipy.special import expit, gamma

masses = np.array([0.5, 1.0, 2.0])


def dos_mass(m):
    return np.prod(m) ** (1 / 3)


def conductivity_mass(m):
    return 3 / np.sum(1 / np.asarray(m))


m_d = dos_mass(masses)
m_c = conductivity_mass(masses)

# --- Count plane-wave states in a periodic box (one spin direction) ---
# Energies are in units of hbar^2 (2 pi / box length)^2 / electron mass.
integers = np.arange(-60, 61)
nx, ny, nz = np.meshgrid(integers, integers, integers, indexing="ij")
top, bottom = 800.0, 720.0
counts = []
for triple in ([0.5, 1.0, 2.0], [1.0, 1.0, 1.0], [0.4, 0.7, 2.0]):
    triple = np.array(triple)
    energy = (nx**2 / triple[0] + ny**2 / triple[1] + nz**2 / triple[2]) / 2
    count = np.count_nonzero(energy <= top)
    shell = count - np.count_nonzero(energy <= bottom)
    md = dos_mass(triple)
    predicted = 4 * np.pi / 3 * (2 * md * top) ** 1.5
    middle = (top + bottom) / 2
    predicted_shell = (2 * np.pi * (2 * md) ** 1.5 * np.sqrt(middle)
                       * (top - bottom))
    # Tolerances allow for the ragged surface of a finite lattice.
    assert abs(count / predicted - 1) < 3e-3
    assert abs(shell / predicted_shell - 1) < 2e-2
    counts.append(count)
predicted_count = 4 * np.pi / 3 * (2 * m_d * top) ** 1.5
count_with_mc = 4 * np.pi / 3 * (2 * m_c * top) ** 1.5
assert abs(count_with_mc / counts[0] - 1) > 0.1
del nx, ny, nz, energy

# --- Boltzmann conductivity of a rotated valley, summed over k ---
rotation = Rotation.from_euler("xyz", [0.4, 0.7, 1.1]).as_matrix()
inverse_mass = rotation @ np.diag(1 / masses) @ rotation.T
axis_k = np.linspace(-12, 12, 61)
cell = (axis_k[1] - axis_k[0]) ** 3
k = np.stack(np.meshgrid(axis_k, axis_k, axis_k, indexing="ij"))
k = k.reshape(3, -1)
velocity = inverse_mass @ k
energy_k = 0.5 * np.sum(k * velocity, axis=0)
for eta in (-5.0, 2.0):  # Fermi level above the band edge, in kT
    f = expit(eta - energy_k)
    density = 2 * cell / (2 * np.pi) ** 3 * f.sum()
    response = (velocity * (f * (1 - f))) @ velocity.T
    response *= 2 * cell / (2 * np.pi) ** 3
    assert np.allclose(response / density, inverse_mass, atol=2e-5)
    if eta < 0:
        dilute = 2 * (m_d / (2 * np.pi)) ** 1.5 * np.exp(eta)
        first_correction = np.exp(eta) / 2**1.5
        assert abs(density / dilute - (1 - first_correction)) < 2e-5
boltzmann = np.exp(-energy_k)
mean_square_velocity = (np.sum(np.sum(velocity**2, axis=0) * boltzmann)
                        / boltzmann.sum())
assert abs(mean_square_velocity - 3 / m_c) < 1e-6

# --- Average over all field directions by quadrature on a sphere ---
cosines, weights = np.polynomial.legendre.leggauss(12)
angles = 2 * np.pi * np.arange(24) / 24
average_inverse = 0.0
for cosine, weight in zip(cosines, weights):
    sine = np.sqrt(1 - cosine**2)
    u = np.array([sine * np.cos(angles), sine * np.sin(angles),
                  np.full(24, cosine)])
    along_field = np.sum(u * (inverse_mass @ u), axis=0)
    average_inverse += weight / 2 * along_field.mean()
assert abs(1 / average_inverse - m_c) < 1e-12

rng = np.random.default_rng(4)
for triple in rng.uniform(0.1, 4, (1000, 3)):
    assert conductivity_mass(triple) <= dos_mass(triple) + 1e-12
assert abs(conductivity_mass([0.7] * 3) - dos_mass([0.7] * 3)) < 1e-12


# --- Polycrystal: cubic grains with permuted axes, electrodes on x faces ---
# The grid is coarse, with 4 cells per grain edge; a finer one lowers the
# mass by about 0.01 electron masses.
def network_conductivity(sigma):
    size = sigma.shape[1]
    index = np.arange(size**3).reshape(size, size, size)
    first, second, links = [], [], []
    for axis in range(3):
        low = [slice(None)] * 3
        high = [slice(None)] * 3
        low[axis], high[axis] = slice(0, -1), slice(1, None)
        low, high = tuple(low), tuple(high)
        a, b = sigma[axis][low], sigma[axis][high]
        first.append(index[low].ravel())
        second.append(index[high].ravel())
        links.append((2 * a * b / (a + b)).ravel())
    i, j, g = map(np.concatenate, (first, second, links))
    shape = (size**3, size**3)
    off = coo_matrix((g, (i, j)), shape=shape).tocsr()
    off = off + off.T
    diagonal = np.asarray(off.sum(axis=1)).ravel()
    left = index[0].ravel()
    right = index[-1].ravel()
    g_left = 2 * sigma[0][0].ravel()
    g_right = 2 * sigma[0][-1].ravel()
    diagonal[left] += g_left
    diagonal[right] += g_right
    source = np.zeros(size**3)
    source[left] = g_left
    matrix = (diags(diagonal) - off).tocsr()
    voltage, info = cg(matrix, source, M=diags(1 / diagonal))
    assert info == 0
    return np.sum(g_left * (1 - voltage[left])) / size


assert abs(network_conductivity(np.ones((3, 12, 12, 12))) - 1) < 1e-3
grain_masses = []
for sample in range(4):
    label = np.repeat(np.arange(3), 72)
    rng.shuffle(label)
    label = label.reshape(6, 6, 6)
    for axis in range(3):
        label = np.repeat(label, 4, axis=axis)
    sigma = np.stack([1 / masses[(axis - label) % 3] for axis in range(3)])
    grain_masses.append(1 / network_conductivity(sigma))
equal_current_mass = masses.mean()
assert min(grain_masses) > m_c and max(grain_masses) < equal_current_mass
grain_mass = np.mean(grain_masses)

# --- Worked example: rough model inputs ---
temperature = 300.0          # K
hot_temperature = 358.0      # K
tau = 5e-15                  # s
depth = 1.0                  # eV, band edge above Fermi level
thickness = 10e-9            # m
low_field = 0.01             # MV/cm
high_field = 1.0             # MV/cm
gap = 5.7                    # eV, rough
phonon = 0.06                # eV, rough
eps_fast, eps_static = 4.5, 25.0  # rough relative permittivities
lattice = 0.5                # nm, rough
e, m0, hbar, kB = const.e, const.m_e, const.hbar, const.k


def effective_states(mass, kelvin):  # cm^-3
    return 2 * (mass * m0 * kB * kelvin
                / (2 * np.pi * hbar**2)) ** 1.5 * 1e-6


kT = kB * temperature / e    # eV
Nc = effective_states(m_d, temperature)
n = Nc * np.exp(-depth / kT)
mu = e * tau / (m_c * m0) * 1e4
conductivity = e * n * mu
current = conductivity * low_field * 1e6
Nc_wrong = effective_states(m_c, temperature)
mu_wrong = e * tau / (m_d * m0) * 1e4
Nc_hot = effective_states(m_d, hot_temperature)
n_hot = Nc_hot * np.exp(-depth * e / (kB * hot_temperature))

# --- Size of neglected effects ---
v_rms = np.sqrt(3 * kB * temperature / (m_c * m0)) * 100  # cm/s
free_path = v_rms * tau * 1e7                            # nm
broadening = hbar / tau / e                              # eV
drift_low = mu * low_field * 1e6 / v_rms
drift_high = mu * high_field * 1e6 / v_rms
tau_ratio = np.mean(masses**-1.5) * m_c  # if tau_i = tau / sqrt(m_i)
degeneracy = np.exp(-depth / kT) / 2**1.5


# Polaron: second-order energy shift per unit coupling,
# with phonon energy = 1 and kinetic energy = p^2.
def polaron_shift(p):
    def integrand(q):
        return np.arctanh(2 * q * p / (q * q + 1)) / (2 * q * p)
    return -2 / np.pi * quad(integrand, 0, np.inf, epsabs=1e-10)[0]


p_small = 0.1
curvature = (polaron_shift(p_small) + 1) / p_small**2
assert abs(curvature + 1 / 6) < 1.5e-3  # finite p leaves about 8e-4
coupling = (e**2 / (4 * np.pi * const.epsilon_0 * hbar)
            * (1 / eps_fast - 1 / eps_static)
            * np.sqrt(m_d * m0 / (2 * phonon * e)))
polaron_factor = 1 + coupling / 6

# Film with hard walls: subband sum relative to the bulk count.
film_ratios = []
for m_normal in masses:
    wavelength = 2 * np.pi * hbar / np.sqrt(
        2 * np.pi * m_normal * m0 * kB * temperature)
    levels = ((hbar * np.pi * np.arange(1, 200) / thickness) ** 2
              / (2 * m_normal * m0))
    ratio = wavelength / thickness * np.exp(
        -levels / (kB * temperature)).sum()
    assert abs(ratio - (1 - wavelength / (2 * thickness))) < 1e-6
    film_ratios.append(ratio)

a_np = kT / gap
nonparabolic = quad(lambda x: np.sqrt(x * (1 + a_np * x))
                    * (1 + 2 * a_np * x) * np.exp(-x),
                    0, np.inf)[0] / gamma(1.5)
assert abs(nonparabolic - (1 + 15 * a_np / 4)) < 1e-3

# Tunnelling through a triangular barrier, lightest axis along the field.
force = e * high_field * 1e8  # N


def tunnel_exponent(height):  # height in eV
    return (4 * np.sqrt(2 * masses[0] * m0) * (height * e) ** 1.5
            / (3 * hbar * force))


# The integrand is dimensionless so that the integrator's absolute
# tolerance is meaningful; s is the fraction of the barrier width.
width = depth * e / force
entry_momentum = np.sqrt(2 * masses[0] * m0 * depth * e)
profile_integral = quad(lambda s: np.sqrt(1 - s), 0, 1)[0]
direct_exponent = 2 * width * entry_momentum / hbar * profile_integral
assert abs(tunnel_exponent(depth) / direct_exponent - 1) < 1e-6
best = minimize_scalar(lambda E: E / kT + tunnel_exponent(depth - E),
                       bounds=(0, depth), method="bounded")
tunnel_gain = np.exp(depth / kT - best.fun)
assert best.fun < min(depth / kT, tunnel_exponent(depth))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Principal masses:", *masses, "m0")
show("Density-of-states mass", m_d, "m0")
show("Conductivity mass", m_c, "m0")
show("Mass ratio m_d/m_c", m_d / m_c)
print("Current shares by axis:",
      *[f"{100 * x:.1f}" for x in (1 / masses) / np.sum(1 / masses)], "%")
print("Lattice states, masses 0.5 1 2:", counts[0])
print("Lattice states, masses 1 1 1:", counts[1])
print(f"Formula count with m_d: {predicted_count:.0f}")
print(f"Formula count with m_c: {count_with_mc:.0f}")
show("Equal-current polycrystal mass", equal_current_mass, "m0")
show("Grain-network mass, coarse grid, mean of 4", grain_mass, "m0", 3)
print(f"Grain-network range, coarse grid: {min(grain_masses):.3f} to "
      f"{max(grain_masses):.3f} m0")
show("Temperature", temperature, "K")
show("Thermal energy kT", kT, "eV")
show("Relaxation time", tau * 1e15, "fs")
show("Band edge above Fermi level", depth, "eV")
show("Film thickness", thickness * 1e9, "nm")
show("Effective density of states Nc", Nc, "cm^-3")
show("Electron density n", n, "cm^-3", 3)
show("Mean electrons per film area", n * thickness * 100, "cm^-2", 3)
show("Mobility", mu, "cm2/Vs")
show("Conductivity", conductivity, "S/cm", 3)
show("Low field", low_field, "MV/cm")
show("Current density at low field", current, "A/cm2", 3)
show("Nc if m_c is misused", Nc_wrong, "cm^-3")
show("Nc error from misuse", 100 * (Nc_wrong / Nc - 1), "%", 3)
show("Mobility if m_d is misused", mu_wrong, "cm2/Vs")
show("Mobility error from misuse", 100 * (mu_wrong / mu - 1), "%", 3)
show("Rough phonon energy", phonon, "eV")
print("Rough permittivities, fast and static:", eps_fast, eps_static)
show("Polaron coupling", coupling, "", 3)
show("Leading polaron mass factor", polaron_factor, "", 3)
show("Collision broadening", broadening, "eV", 3)
show("Broadening over kT", broadening / kT, "", 3)
show("Rms thermal velocity", v_rms, "cm/s", 3)
show("Mean free path", free_path, "nm", 3)
show("Rough lattice constant", lattice, "nm")
show("Mobility factor, tau_i = tau/sqrt(m_i)", tau_ratio, "", 3)
show("Drift over thermal velocity, low field", drift_low, "", 2)
show("High field", high_field, "MV/cm")
show("Drift over thermal velocity, high field", drift_high, "", 2)
show("Thermal exponent over barrier", depth / kT, "", 3)
show("Tunnel exponent at Fermi level", tunnel_exponent(depth), "", 3)
show("Best thermal-tunnel exponent", best.fun, "", 3)
show("Best energy above Fermi level", best.x, "eV", 3)
show("Exponential gain by tunnelling", tunnel_gain, "", 2)
print("Film/bulk density, normal mass 0.5 1 2:",
      *[f"{x:.3f}" for x in film_ratios])
show("Rough band gap", gap, "eV")
show("Nonparabolic factor on Nc", nonparabolic)
show("Degeneracy correction", degeneracy, "", 2)
show("Hot temperature", hot_temperature, "K")
show("Nc when hot", Nc_hot, "cm^-3")
show("Electron density when hot", n_hot, "cm^-3", 3)
show("Density ratio hot/300 K", n_hot / n, "", 3)
print("finished without a failed check")
```

Output:

```
Principal masses: 0.5 1.0 2.0 m0
Density-of-states mass: 1 m0
Conductivity mass: 0.8571 m0
Mass ratio m_d/m_c: 1.167
Current shares by axis: 57.1 28.6 14.3 %
Lattice states, masses 0.5 1 2: 267969
Lattice states, masses 1 1 1: 267761
Formula count with m_d: 268083
Formula count with m_c: 212740
Equal-current polycrystal mass: 1.167 m0
Grain-network mass, coarse grid, mean of 4: 0.958 m0
Grain-network range, coarse grid: 0.951 to 0.965 m0
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Relaxation time: 5 fs
Band edge above Fermi level: 1 eV
Film thickness: 10 nm
Effective density of states Nc: 2.509e+19 cm^-3
Electron density n: 398 cm^-3
Mean electrons per film area: 0.000398 cm^-2
Mobility: 10.26 cm2/Vs
Conductivity: 6.55e-16 S/cm
Low field: 0.01 MV/cm
Current density at low field: 6.55e-12 A/cm2
Nc if m_c is misused: 1.991e+19 cm^-3
Nc error from misuse: -20.6 %
Mobility if m_d is misused: 8.794 cm2/Vs
Mobility error from misuse: -14.3 %
Rough phonon energy: 0.06 eV
Rough permittivities, fast and static: 4.5 25.0
Polaron coupling: 2.74
Leading polaron mass factor: 1.46
Collision broadening: 0.132 eV
Broadening over kT: 5.09
Rms thermal velocity: 1.26e+07 cm/s
Mean free path: 0.631 nm
Rough lattice constant: 0.5 nm
Mobility factor, tau_i = tau/sqrt(m_i): 1.19
Drift over thermal velocity, low field: 0.0081
High field: 1 MV/cm
Drift over thermal velocity, high field: 0.81
Thermal exponent over barrier: 38.7
Tunnel exponent at Fermi level: 48.3
Best thermal-tunnel exponent: 35
Best energy above Fermi level: 0.715 eV
Exponential gain by tunnelling: 39
Film/bulk density, normal mass 0.5 1 2: 0.696 0.785 0.848
Rough band gap: 5.7 eV
Nonparabolic factor on Nc: 1.017
Degeneracy correction: 5.6e-18
Hot temperature: 358 K
Nc when hot: 3.271e+19 cm^-3
Electron density when hot: 2.74e+05 cm^-3
Density ratio hot/300 K: 687
finished without a failed check
```
